# Why oxide thickness fluctuations raise the average direct-tunnelling leakage: a numerical check

```python
"""
Result under test: if the thickness t of a tunnel oxide is Gaussian (mean T0,
rms SIGMA) and the leakage is locally J(t) = J(T0) exp(-a (t - T0)), then
    <J> / J(T0) = exp(a^2 SIGMA^2 / 2).
a: decay slope -d ln J/dt at T0 (1/nm);  b: curvature d^2 ln J/dt^2 (1/nm^2).
The reference leakage sums WKB tunnelling over energy and transverse wavevector
through a tilted barrier with two-band decay, at one fixed oxide voltage.
Lengths in nm, energies in eV. Material values are rough, in the MgO regime.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm

T0, SIGMA, VOLT = 1.5, 0.15, 0.5
BARRIER, GAP, MASS, TEMP = 3.5, 7.8, 0.4, 300.0
EPS_OPTICAL, LAYER = 3.0, 0.21          # rough optical permittivity, layer height
BREAKDOWN = 10.0                        # rough breakdown field, MV/cm
PATCH, DEVICE = 5.0, 100.0              # assumed patch side and device side, nm
C = 2 * sc.m_e * sc.e * 1e-18 / sc.hbar**2          # 2 m_e/hbar^2 in 1/(eV nm^2)
CONDUCTANCE = 2 * sc.e**2 / sc.h                    # both spins, A/V


def nodes(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def channels(barrier=BARRIER, gap=GAP, temp=TEMP, n=80, kmax=12.0):
    """Decay rates g (1/nm) and positive weights w (A/cm^2) of all channels."""
    kt = sc.k * temp / sc.e
    e, we = nodes(n, -VOLT - 12 * kt, 12 * kt)      # energy from emitter Fermi level
    k, wk = nodes(n // 2, 0.0, kmax)                # transverse wavevector
    s, ws = nodes(12, 0.0, 1.0)                     # relative depth in the oxide
    depth = barrier - e[:, None] - VOLT * s
    q2 = C * MASS * depth * (1 - depth / gap)
    g = 2 * (np.sqrt(q2[:, None, :] + k[None, :, None]**2) @ ws)
    window = expit(-e / kt) - expit(-(e + VOLT) / kt)
    w = CONDUCTANCE * 1e14 * np.outer(we * window, wk * k / (2 * np.pi))
    return g.ravel(), w.ravel()


def leakage_of(ch):
    g, w = ch
    return lambda t: np.exp(-np.outer(np.atleast_1d(t), g)) @ w


def gauss_part(f, sigma=SIGMA, lo=None, hi=None):
    """Integral of f(t) times the Gaussian thickness density from lo to hi."""
    lo = T0 - 7 * sigma if lo is None else lo
    hi = T0 + 7 * sigma if hi is None else hi
    t, w = nodes(160, lo, hi)
    return float(np.sum(w * norm.pdf(t, T0, sigma) * f(t)))


def enhancement(f, sigma=SIGMA):
    return gauss_part(f, sigma) / float(f(np.array([T0]))[0])


# Slope of the directly solved transmission of a tilted one-band barrier
def transmission(t, kinetic=5.0):
    kl, kr = np.sqrt(C * MASS * kinetic), np.sqrt(C * MASS * (kinetic + VOLT))

    def rhs(z, y):
        return [y[1], C * MASS * (BARRIER - VOLT * z / t) * y[0]]
    sol = solve_ivp(rhs, (t, 0.0), np.array([1, 1j * kr], complex),
                    rtol=1e-9, atol=1e-10)
    psi, dpsi = sol.y[:, -1]
    return kr / kl / abs((psi + dpsi / (1j * kl)) / 2)**2


slope_wave = np.log(transmission(1.4) / transmission(1.6)) / 0.2
slope_wkb = 2 * quad(lambda s: np.sqrt(C * MASS * (BARRIER - VOLT * s)), 0, 1)[0]
assert abs(slope_wave / slope_wkb - 1) < 0.005

# Reference leakage, its slope and curvature
g, w = channels()
J = leakage_of((g, w))
J0 = float(J(T0)[0])
p = w * np.exp(-g * T0)
p /= p.sum()
a = float(p @ g)
b = float(p @ (g - a)**2)
step = 0.01
lnj = np.log(J(np.array([T0 - step, T0, T0 + step])))
assert abs((lnj[0] - lnj[2]) / (2 * step) / a - 1) < 1e-4
assert abs((lnj[0] - 2 * lnj[1] + lnj[2]) / step**2 / b - 1) < 0.01
mid_decay = quad(lambda s: np.sqrt(C * MASS * (BARRIER + VOLT / 2 - VOLT * s)
                 * (1 - (BARRIER + VOLT / 2 - VOLT * s) / GAP)), 0, 1)[0]
transverse = (mid_decay + 1 / T0) / (mid_decay + 0.5 / T0) / T0
assert abs((2 * mid_decay + transverse) / a - 1) < 0.01

# Gaussian average of a purely exponential law, by quadrature
strength = a * SIGMA
R_simple = np.exp(strength**2 / 2)


def pure(t):
    return np.exp(-a * (t - T0))


wide = dict(lo=T0 - 10 * SIGMA, hi=T0 + 10 * SIGMA)
m0 = gauss_part(pure, **wide)
m1 = gauss_part(lambda t: t * pure(t), **wide) / m0
m2 = gauss_part(lambda t: (t - m1)**2 * pure(t), **wide) / m0
assert abs(m0 / R_simple - 1) < 1e-8
assert abs(m1 - (T0 - a * SIGMA**2)) < 1e-8
assert abs(np.sqrt(m2) / SIGMA - 1) < 1e-7
pure_square = gauss_part(lambda t: pure(t)**2, **wide) / m0**2
assert abs(pure_square / np.exp(strength**2) - 1) < 1e-7

# Full leakage law averaged over thickness
mean_J = gauss_part(J)
R_full = mean_J / J0
flat = 1 - b * SIGMA**2
R_curved = np.exp(strength**2 / (2 * flat)) / np.sqrt(flat)
assert R_full > R_simple
assert abs(R_curved / R_full - 1) < 0.01
assert abs(R_curved - R_full) < 0.5 * abs(R_simple - R_full)
sweep = []
for sig in (0.10, 0.20):
    exact, simple = enhancement(J, sig), np.exp((a * sig)**2 / 2)
    assert exact > simple and exact / simple < 1.15
    sweep.append((sig, simple, exact))
fine = leakage_of(channels(n=160, kmax=16.0))
shift_J = float(fine(T0)[0]) / J0 - 1
shift_R = enhancement(fine) / R_full - 1
assert abs(shift_J) < 1e-3 and abs(shift_R) < 1e-3

# Where the current flows
t_current = gauss_part(lambda t: t * J(t)) / mean_J
assert abs((T0 - t_current) / (a * SIGMA**2) - 1) < 0.04
t_equal = brentq(lambda t: float(J(t)[0]) - mean_J, 0.8, T0)
assert abs((T0 - t_equal) / (a * SIGMA**2 / 2) - 1) < 0.04
share_thin = gauss_part(J, hi=T0) / mean_J
assert abs(share_thin - norm.cdf(strength)) < 0.01
t_half = brentq(lambda t: gauss_part(J, hi=t) / mean_J - 0.5, 0.8, T0)
area_half = norm.cdf((t_half - T0) / SIGMA)
assert abs(area_half / norm.cdf(-strength) - 1) < 0.08
pair = J(np.array([T0 - SIGMA, T0 + SIGMA])) / J0
assert abs(pair.mean() / np.cosh(strength) - 1) < 0.02

# Scatter between devices made of independent patches
rng = np.random.default_rng(7)
trial = np.exp(0.6 * rng.standard_normal((20000, 50))).mean(axis=1)
assert abs(trial.std() / trial.mean() / np.sqrt((np.exp(0.36) - 1) / 50) - 1) < 0.05
patches = (DEVICE / PATCH)**2
scatter = np.sqrt((gauss_part(lambda t: J(t)**2) / mean_J**2 - 1) / patches)
scatter_simple = np.sqrt((np.exp(strength**2) - 1) / patches)
assert abs(scatter / scatter_simple - 1) < 0.10

# Neglected effects
t_break = 10 * VOLT / BREAKDOWN
area_break = norm.cdf((t_break - T0) / SIGMA)
share_break = gauss_part(J, lo=0.05, hi=t_break) / mean_J
share_tail = gauss_part(J, lo=0.3, hi=T0 - 3 * SIGMA) / mean_J
layer_dev = 0.0
for offset in np.linspace(0, 1, 11):
    t = (np.arange(-20, 21) + offset) * LAYER + T0
    t = t[abs(t - T0) < 7 * SIGMA]
    prob = norm.pdf(t, T0, SIGMA)
    layer_dev = max(layer_dev, abs(prob @ J(t) / prob.sum() / mean_J - 1))
assert layer_dev < 0.002
image = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 * np.log(2) / EPS_OPTICAL


def J_image(thicknesses):
    return np.array([float(leakage_of(channels(barrier=BARRIER - image / t))(t)[0])
                     for t in thicknesses])


R_image = enhancement(J_image)
J_image_ratio = J_image([T0])[0] / J0
hot = leakage_of(channels(temp=400.0))
R_hot, J_hot_ratio = enhancement(hot), float(hot(T0)[0]) / J0
R_oneband = enhancement(leakage_of(channels(gap=np.inf)))
R_low = enhancement(leakage_of(channels(barrier=1.0)))


def trap_rate(t):
    """Two-step hopping, summed over uniformly placed traps."""
    z, wz = nodes(200, 0.0, t)
    return np.sum(wz / (np.exp(a * z) + np.exp(a * (t - z))))


trap_slope = np.log(trap_rate(T0 - 0.05) / trap_rate(T0 + 0.05)) / 0.1
assert abs(trap_slope / (a / 2) - 1) < 0.02
R_trap = np.exp((trap_slope * SIGMA)**2 / 2)


def lateral_width(kappa, t):
    """Rms width, along one direction, of a wave leaving a point emitter."""
    k, wk = nodes(400, -12 * np.sqrt(kappa / t), 12 * np.sqrt(kappa / t))
    root = np.sqrt(kappa**2 + k**2)
    weight = wk * np.exp(-2 * t * (root - kappa))
    return np.sqrt(np.sum(weight * (t * k / root)**2) / np.sum(weight))


width = lateral_width(mid_decay, T0)
assert abs(width / np.sqrt(T0 / (2 * mid_decay)) - 1) < 0.12
assert abs(lateral_width(mid_decay, 20 * T0)
           / np.sqrt(20 * T0 / (2 * mid_decay)) - 1) < 0.02

print(f"mean thickness {T0:.2f} nm, rms fluctuation {SIGMA:.2f} nm")
print(f"oxide voltage {VOLT:.2f} V, temperature {TEMP:.0f} K")
print(f"barrier {BARRIER:.2f} eV, gap {GAP:.2f} eV, mass {MASS:.2f} m_e")
print(f"mean-thickness field {10 * VOLT / T0:.2f} MV/cm")
print(f"one-band slope, wave equation {slope_wave:.3f} 1/nm")
print(f"one-band slope, WKB {slope_wkb:.3f} 1/nm")
print(f"two-band mid-window kappa {mid_decay:.3f} 1/nm")
print(f"slope added by transverse motion {transverse:.3f} 1/nm")
print(f"full leakage slope a {a:.3f} 1/nm")
print(f"curvature b {b:.3f} 1/nm^2, b*sigma^2 {b * SIGMA**2:.4f}")
print(f"a*sigma {strength:.4f}, exponent {strength**2 / 2:.4f}")
print(f"leakage at mean thickness {J0:.3e} A/cm^2")
print(f"average leakage {mean_J:.3e} A/cm^2")
print(f"thin/thick one-sigma factors {pair[0]:.3f} / {pair[1]:.3f}")
print(f"their mean {pair.mean():.3f}, cosh(a*sigma) {np.cosh(strength):.3f}")
print(f"enhancement, simple formula {R_simple:.3f}")
print(f"enhancement, curvature formula {R_curved:.3f}")
print(f"enhancement, full average {R_full:.3f}")
for sig, simple, exact in sweep:
    print(f"rms {sig:.2f} nm: simple {simple:.3f}, full {exact:.3f}")
print(f"mesh shift: leakage {shift_J:.1e}, enhancement {shift_R:.1e} (relative)")
print(f"current-weighted mean thickness {t_current:.3f} nm")
print(f"its shift, full {T0 - t_current:.3f} nm = {10 * (T0 - t_current):.2f} angstrom")
print(f"its shift, formula {a * SIGMA**2:.3f} nm")
print(f"equal-leakage uniform thickness {t_equal:.3f} nm")
print(f"same, formula {T0 - a * SIGMA**2 / 2:.3f} nm")
print(f"current share of thinner half {100 * share_thin:.1f} %")
print(f"same, formula {100 * norm.cdf(strength):.1f} %")
print(f"area carrying half the current {100 * area_half:.2f} %")
print(f"same, formula {100 * norm.cdf(-strength):.2f} %")
print(f"patch side {PATCH:.0f} nm, device side {DEVICE:.0f} nm, patches {patches:.0f}")
print(f"device scatter: full {100 * scatter:.1f} %, formula {100 * scatter_simple:.1f} %")
print(f"breakdown field {BREAKDOWN:.0f} MV/cm, reached at {t_break:.2f} nm")
print(f"area below that thickness {area_break:.1e} (fraction)")
print(f"current below that thickness {share_break:.1e} (fraction)")
print(f"current from beyond 3 sigma thin {100 * share_tail:.1f} %")
print(f"layer height {LAYER:.2f} nm, largest layer effect {layer_dev:.1e} (relative)")
print(f"optical permittivity {EPS_OPTICAL:.1f}, mid-oxide image lowering {image / T0:.3f} eV")
print(f"with both bands lowered uniformly by that mid-oxide value: leakage x {J_image_ratio:.3f}, enhancement {R_image:.3f}")
print(f"at 400 K: leakage x {J_hot_ratio:.3f}, enhancement {R_hot:.3f}")
print(f"enhancement with one-band decay {R_oneband:.3f}")
print(f"enhancement with 1.0 eV barrier {R_low:.3f}")
print(f"trap-hopping slope {trap_slope:.3f} 1/nm, enhancement {R_trap:.3f}")
print(f"lateral rms width of tunnelling wave {width:.3f} nm")
print("every check passed")
```

Running it gives:

```
mean thickness 1.50 nm, rms fluctuation 0.15 nm
oxide voltage 0.50 V, temperature 300 K
barrier 3.50 eV, gap 7.80 eV, mass 0.40 m_e
mean-thickness field 3.33 MV/cm
one-band slope, wave equation 11.680 1/nm
one-band slope, WKB 11.680 1/nm
two-band mid-window kappa 4.498 1/nm
slope added by transverse motion 0.713 1/nm
full leakage slope a 9.699 1/nm
curvature b 0.505 1/nm^2, b*sigma^2 0.0114
a*sigma 1.4549, exponent 1.0583
leakage at mean thickness 1.386e+03 A/cm^2
average leakage 4.082e+03 A/cm^2
thin/thick one-sigma factors 4.310 / 0.235
their mean 2.272, cosh(a*sigma) 2.259
enhancement, simple formula 2.881
enhancement, curvature formula 2.933
enhancement, full average 2.945
rms 0.10 nm: simple 1.601, full 1.609
rms 0.20 nm: simple 6.563, full 7.035
mesh shift: leakage 3.2e-11, enhancement 3.7e-08 (relative)
current-weighted mean thickness 1.278 nm
its shift, full 0.222 nm = 2.22 angstrom
its shift, formula 0.218 nm
equal-leakage uniform thickness 1.389 nm
same, formula 1.391 nm
current share of thinner half 92.9 %
same, formula 92.7 %
area carrying half the current 7.00 %
same, formula 7.29 %
patch side 5 nm, device side 100 nm, patches 400
device scatter: full 14.4 %, formula 13.5 %
breakdown field 10 MV/cm, reached at 0.50 nm
area below that thickness 1.3e-11 (fraction)
current below that thickness 1.6e-07 (fraction)
current from beyond 3 sigma thin 6.6 %
layer height 0.21 nm, largest layer effect 2.4e-05 (relative)
optical permittivity 3.0, mid-oxide image lowering 0.222 eV
with both bands lowered uniformly by that mid-oxide value: leakage x 1.102, enhancement 2.952
at 400 K: leakage x 1.001, enhancement 2.945
enhancement with one-band decay 6.406
enhancement with 1.0 eV barrier 1.643
trap-hopping slope 4.845 1/nm, enhancement 1.302
lateral rms width of tunnelling wave 0.388 nm
every check passed
```
